# Why a magneto-absorption fan does not extrapolate to the gap: a program that tests the result

```python
"""Magneto-absorption fan of a two-dimensional exciton.

Result under test: for each s line of
    H = p^2/(2 mu) + B^2 r^2/(8 mu) - g/r      (atomic units, g = 1/epsilon)
the tangent to E_n(B) meets B = 0 at  gap - (g/2) <1/r>_n,  below the gap.
At strong field, with N = n + 1/2,
    E_n = gap + N B/mu - c_n g sqrt(B) + d_n mu g^2 + O(B^(-1/2)).
Symbols: mu reduced mass, epsilon dielectric constant, B magnetic field,
n Landau index, c_n and d_n pure numbers.
"""
from functools import lru_cache
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import least_squares
from scipy.special import eval_genlaguerre, eval_laguerre, roots_laguerre

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10
TESLA = 1 / physical_constants["atomic unit of mag. flux density"][0]


@lru_cache(maxsize=None)
def radial_matrices(size):
    """Dimensionless matrices in an orthonormal exponential-Laguerre basis."""
    x, w = roots_laguerre(size + 4)
    root_w = np.sqrt(w)
    f, df = [], []
    for k in range(size):
        p = eval_genlaguerre(k, 1.0, x)
        dp = -eval_genlaguerre(k - 1, 2.0, x) if k > 0 else 0 * x
        f.append(root_w * p / np.sqrt(k + 1))
        df.append(root_w * (dp - p / 2) / np.sqrt(k + 1))
    f, df = np.array(f), np.array(df)
    assert np.allclose((f * x) @ f.T, np.eye(size), atol=1e-8)
    return (df * x) @ df.T, (f * x**3) @ f.T, f @ f.T


def s_lines(B, mu, g, count=4, size=70):
    """Energies relative to the gap, and <1/r>, of the lowest s states."""
    kinetic, r_squared, inverse_r = radial_matrices(size)
    beta = mu * g + 4 * np.sqrt(B)
    H = (beta**2 / (2 * mu) * kinetic + B**2 / (8 * mu * beta**2) * r_squared
         - g * beta * inverse_r)
    energy, vec = eigh(H, subset_by_index=[0, count - 1])
    mean_inv = beta * np.einsum("in,ij,jn->n", vec, inverse_r, vec)
    return energy, mean_inv


# Model parameters
gap = 1.5 / HARTREE
mu, epsilon = 0.05, 12.0
g = 1 / epsilon
unit = mu * g**2
n = np.arange(4)
N = n + 0.5

# Separation of the centre of mass in a field, on a state that is not an s state
xe, ye, xh, yh, x, y = sp.symbols("xe ye xh yh x y", real=True)
me, mh, Bs = sp.Rational(1, 2), sp.Rational(3, 2), sp.Rational(7, 5)
phi = (1 + x + 2 * y) * sp.exp(-(x**2 + y**2) / 3)
relative = {x: xe - xh, y: ye - yh}
X, Y = (me * xe + mh * xh) / (me + mh), (me * ye + mh * yh) / (me + mh)
phase = Bs / 2 * (-(ye - yh) * X + (xe - xh) * Y)
Psi = sp.exp(sp.I * phase) * phi.subs(relative, simultaneous=True)


def kinetic_in_field(state, u, v, mass, sign):
    total = 0
    for q, A in ((u, -Bs * v / 2), (v, Bs * u / 2)):
        once = -sp.I * sp.diff(state, q) + sign * A * state
        total += -sp.I * sp.diff(once, q) + sign * A * once
    return total / (2 * mass)


full = (kinetic_in_field(Psi, xe, ye, me, 1)
        + kinetic_in_field(Psi, xh, yh, mh, -1)) / Psi
inv_mu = 1 / me + 1 / mh
Lz_phi = -sp.I * (x * sp.diff(phi, y) - y * sp.diff(phi, x))
reduced = (-inv_mu / 2 * (sp.diff(phi, x, 2) + sp.diff(phi, y, 2))
           + Bs / 2 * (1 / me - 1 / mh) * Lz_phi
           + Bs**2 * inv_mu / 8 * (x**2 + y**2) * phi) / phi
point = {xe: 0.7, ye: -0.2, xh: 0.1, yh: 0.5}
at_relative = {x: 0.6, y: -0.7}
assert abs(complex(full.subs(point).evalf())
           - complex(reduced.subs(at_relative).evalf())) < 1e-9

# Solvable limits and basis convergence
exciton_levels = s_lines(0.0, mu, g)[0]
assert np.allclose(exciton_levels, -unit / (2 * N**2), rtol=1e-7)
B30 = 30 * TESLA
assert np.allclose(s_lines(B30, mu, 0.0)[0], N * B30 / mu, rtol=1e-7)
for field in (2, 30, 80):
    small = s_lines(field * TESLA, mu, g)[0]
    large = s_lines(field * TESLA, mu, g, size=90)[0]
    assert np.max(abs(small - large)) < 1e-6 * unit

# Tangent identity: finite-difference slope against the mean attraction
for field in (3, 10, 30, 80):
    B = field * TESLA
    h = 1e-3
    slope_B = (s_lines(B * (1 + h), mu, g)[0]
               - s_lines(B * (1 - h), mu, g)[0]) / (2 * h)
    energy, inv_r = s_lines(B, mu, g)
    assert np.max(abs(energy - slope_B + g * inv_r / 2)) < 2e-5 * unit

# Growth of <1/r> with field (equivalent to convex lines) and reduced slopes
grid = np.linspace(0, 80, 41) * TESLA
scan = [s_lines(B, mu, g) for B in grid]
scan_E = np.array([s[0] for s in scan])
scan_inv = np.array([s[1] for s in scan])
assert np.all(np.diff(scan_inv, axis=0) > 0)
scan_slope = (scan_E[1:] + g * scan_inv[1:] / 2) / grid[1:, None]
assert np.all(scan_slope < N / mu)

# Landau matrix elements of l/r, from the finite sum
terms = 200000
j = np.arange(1, terms)
a = np.concatenate(([1.0], np.cumprod((j - 0.5) / j)))


def coulomb_column(index):
    """Elements <m|l/r|index> for all m below the cutoff."""
    column = np.zeros(terms)
    for k in range(index + 1):
        column[k:] += a[:terms - k] * a[index - k] * a[k]
    return np.sqrt(np.pi / 2) * column


columns = [coulomb_column(i) for i in n]
c = np.array([columns[i][i] for i in n])
for i in n:
    for m in range(6):
        direct = quad(lambda r: np.exp(-r * r / 2) * eval_laguerre(m, r * r / 2)
                      * eval_laguerre(i, r * r / 2), 0, 14, limit=200)[0]
        assert abs(direct - columns[i][m]) < 1e-8

# Second-order constants, against eigenvalues at very strong field
d = []
for i in n:
    m = np.arange(terms)
    other = m != i
    d.append(np.sum(columns[i][other]**2 / (i - m[other])))
d = np.array(d)


def remainder(ratio):
    """Energy left after the first-order law; ratio = magnetic length * mu * g."""
    B = (mu * g / ratio)**2
    return (s_lines(B, mu, g)[0] - N * B / mu + c * g * np.sqrt(B)) / unit


d_numeric = 2 * remainder(0.01) - remainder(0.02)
assert np.max(abs(d_numeric - d)) < 2e-3

# Synthetic fan, 20 to 40 T
fields = np.linspace(20, 40, 11)
Bw = fields * TESLA
fan = gap + np.array([s_lines(B, mu, g)[0] for B in Bw])
free_fan = gap + np.array([s_lines(B, mu, 0.0)[0] for B in Bw])


def single_fits(data):
    slope, intercept = np.polyfit(Bw / B30, data, 1)
    line = np.outer(Bw / B30, slope) + intercept
    return intercept, N * B30 / slope, np.max(abs(data - line), axis=0)


def common_fit(data):
    column = np.outer(Bw / B30, N).ravel()
    design = np.column_stack((np.ones(column.size), column))
    intercept, slope = np.linalg.lstsq(design, data.ravel(), rcond=None)[0]
    return intercept, B30 / slope


fit_gap, fit_mass, bend = single_fits(fan)
fan_gap, fan_mass = common_fit(fan)
assert np.all(fit_gap < gap + exciton_levels)
assert np.all(fit_mass > mu)
assert fan_gap < gap
free_gap, free_mass, _ = single_fits(free_fan)
assert np.allclose(free_gap, gap, rtol=1e-7)
assert np.allclose(free_mass, mu, rtol=1e-6)
assert np.allclose(common_fit(free_fan), (gap, mu), rtol=1e-6)

E30, inv30 = s_lines(B30, mu, g)
spacing_mass = B30 / np.diff(E30)
assert np.all(spacing_mass < mu)


def expansion_fit(with_constant):
    """Fit gap, mass and 1/epsilon with the strong-field expansion."""
    def residual(p):
        e0, mass, strength = p[0] * 0.01, p[1] * 0.1, p[2] * 0.1
        model = (e0 + np.outer(Bw, N) / mass
                 - strength * np.outer(np.sqrt(Bw), c)
                 + with_constant * d * mass * strength**2)
        return 1e3 * (model - fan).ravel()
    start = [fan_gap / 0.01, fan_mass / 0.1, 0.5]
    fit = least_squares(residual, start, xtol=1e-13, ftol=1e-13, gtol=1e-13)
    assert fit.success
    return fit.x * np.array([0.01, 0.1, 0.1])


root_only = expansion_fit(0)
with_const = expansion_fit(1)
assert abs(with_const[0] - gap) < abs(fan_gap - gap)
assert abs(with_const[1] - mu) < 0.1 * mu

# Printed numbers
print(f"input gap {gap*HARTREE:.4f} eV, mass {mu:.4f} m_e, epsilon {epsilon:.1f}")
print(f"exciton length epsilon/mu: {BOHR/(mu*g):.2f} angstrom")
print(f"energy unit mu g^2: {unit*HARTREE:.5f} eV")
print(f"magnetic length at 30 T: {BOHR/np.sqrt(B30):.2f} angstrom")
print(f"cyclotron energy at 30 T: {B30/mu*HARTREE:.5f} eV")
print("n, c_n, c_n/c_0, d_n (pure numbers)")
for i in n:
    print(f"  {i} {c[i]:.5f} {c[i]/c[0]:.5f} {d[i]:.4f}")
print("n, zero-field level minus gap (eV)")
for i in n:
    print(f"  {i} {exciton_levels[i]*HARTREE:.5f}")
print("30 T: n, E-gap, free level, root shift, constant (eV)")
for i in n:
    print(f"  {i} {E30[i]*HARTREE:.5f} {N[i]*B30/mu*HARTREE:.5f} "
          f"{-c[i]*g*np.sqrt(B30)*HARTREE:.5f} {d[i]*unit*HARTREE:.5f}")
print("Line fits 20-40 T: n, gap (eV), error (eV), mass (m_e), max bend (eV)")
for i in n:
    print(f"  {i} {fit_gap[i]*HARTREE:.5f} {(fit_gap[i]-gap)*HARTREE:.5f} "
          f"{fit_mass[i]:.5f} {bend[i]*HARTREE:.5f}")
print("Mass from spacing at 30 T: pair, mass (m_e)")
for i in range(3):
    print(f"  {i}-{i+1} {spacing_mass[i]:.5f}")
print("Joint fits: gap (eV), error (eV), mass (m_e), epsilon")
print(f"  straight fan {fan_gap*HARTREE:.5f} {(fan_gap-gap)*HARTREE:.5f} "
      f"{fan_mass:.5f} none")
for label, p in (("root only", root_only), ("root+constant", with_const)):
    print(f"  {label} {p[0]*HARTREE:.5f} {(p[0]-gap)*HARTREE:.5f} "
          f"{p[1]:.5f} {1/p[2]:.3f}")
print("n=0 tangent: B (T), gap error, strong-field law (eV), mass (m_e)")
for field in (10, 20, 40, 80):
    B = field * TESLA
    energy, inv_r = s_lines(B, mu, g)
    error = -g * inv_r[0] / 2
    law = -c[0] * g * np.sqrt(B) / 2 + d[0] * unit
    mass = N[0] * B / (energy[0] - error)
    print(f"  {field} {error*HARTREE:.5f} {law*HARTREE:.5f} {mass:.5f}")
print("OK")
```

Printed output:

```
input gap 1.5000 eV, mass 0.0500 m_e, epsilon 12.0
exciton length epsilon/mu: 127.00 angstrom
energy unit mu g^2: 0.00945 eV
magnetic length at 30 T: 46.84 angstrom
cyclotron energy at 30 T: 0.06946 eV
n, c_n, c_n/c_0, d_n (pure numbers)
  0 1.25331 1.00000 -0.6913
  1 0.93999 0.75000 -0.1748
  2 0.80290 0.64062 -0.0823
  3 0.71968 0.57422 -0.0490
n, zero-field level minus gap (eV)
  0 -0.01890
  1 -0.00210
  2 -0.00076
  3 -0.00039
30 T: n, E-gap, free level, root shift, constant (eV)
  0 -0.00570 0.03473 -0.03211 -0.00653
  1 0.07881 0.10419 -0.02408 -0.00165
  2 0.15253 0.17365 -0.02057 -0.00078
  3 0.22436 0.24311 -0.01844 -0.00046
Line fits 20-40 T: n, gap (eV), error (eV), mass (m_e), max bend (eV)
  0 1.47493 -0.02507 0.08896 0.00024
  1 1.48717 -0.01283 0.05676 0.00024
  2 1.48951 -0.01049 0.05322 0.00020
  3 1.49075 -0.00925 0.05201 0.00018
Mass from spacing at 30 T: pair, mass (m_e)
  0-1 0.04110
  1-2 0.04712
  2-3 0.04835
Joint fits: gap (eV), error (eV), mass (m_e), epsilon
  straight fan 1.46334 -0.03666 0.04653 none
  root only 1.50364 0.00364 0.04928 8.889
  root+constant 1.50199 0.00199 0.05001 11.135
n=0 tangent: B (T), gap error, strong-field law (eV), mass (m_e)
  10 -0.02058 -0.01580 0.14816
  20 -0.02304 -0.01964 0.10314
  40 -0.02742 -0.02507 0.08098
  80 -0.03437 -0.03275 0.06915
OK
```
